# Bond Angles and Inversion Barriers from NH3 to BiH3

In a hydride XH\(_3\), with X = N, P, As, Sb or Bi, the central atom brings one valence s orbital, three valence p orbitals and five valence electrons. Each hydrogen brings a 1s orbital and one electron. The problem is to relate the H–X–H angle \(\theta\) to the hybridization of X, and then to find what sets this angle and the barrier to inversion through a planar structure.

Hartree atomic units are used: energies in \(E_h\), lengths in bohr. The orbitals are real, the three bonds are equivalent, and the bonding hybrids point along the bonds. Inversion is taken through the planar, threefold-symmetric structure whose lone pair is a p orbital perpendicular to the plane.

**(a) Let each bonding hybrid have s weight \(S\). Find the angle between the bonds, the allowed range of \(S\), and the s weight of the lone pair.**

With unit vectors \(\mathbf n_i\) along the bonds, the normalized hybrids are

\[
h_i=\sqrt S\,s+\sqrt{1-S}\;\mathbf n_i\cdot\mathbf p ,\qquad i=1,2,3 .
\]

The s and p orbitals are orthonormal, so the overlap of two p orbitals along \(\mathbf n_i\) and \(\mathbf n_j\) is \(\mathbf n_i\cdot\mathbf n_j=\cos\theta\). Orthogonality of two hybrids therefore requires

\[
S+(1-S)\cos\theta=0,\qquad \cos\theta=-\frac{S}{1-S}.
\]

This is Coulson's theorem for equivalent hybrids. Pure p bonds, \(S=0\), are at right angles.

Three directions with equal mutual angles obey \(|\mathbf n_1+\mathbf n_2+\mathbf n_3|^2=3+6\cos\theta\ge0\). Hence \(\cos\theta\ge-\tfrac12\), which gives \(0\le S\le\tfrac13\). The upper end is the planar molecule with \(\theta=120^\circ\).

The lone-pair orbital completes the orthonormal set of four. The squared s coefficients of a complete orthonormal set add to one, so the lone pair has s weight \(1-3S\) and p weight \(3S\). Opening the angle moves s weight out of the lone pair and into the bonds.

**(b) Treat each bond as a two-level problem and write the total energy as a function of \(S\).**

Let the levels be \(\varepsilon_s,\varepsilon_p,\varepsilon_H\), with \(\Delta=\varepsilon_p-\varepsilon_s>0\). Let the matrix elements of hydrogen 1s with s and with the p orbital along the bond be \(-\beta_s\) and \(-\beta_p\), where both \(\beta\)'s are positive. The orbitals on different atoms are treated as orthogonal, and hydrogen–hydrogen coupling is neglected. The hybrid level and its coupling strength are

\[
\varepsilon_h=S\varepsilon_s+(1-S)\varepsilon_p=\varepsilon_p-S\Delta,
\qquad
\beta=\sqrt S\,\beta_s+\sqrt{1-S}\,\beta_p .
\]

The matrix with diagonal elements \(\varepsilon_h,\varepsilon_H\) and off-diagonal element \(-\beta\) has the lower eigenvalue \(\tfrac12(\varepsilon_h+\varepsilon_H-w)\), where

\[
\delta=\varepsilon_h-\varepsilon_H,\qquad w=\sqrt{\delta^2+4\beta^2}.
\]

Two electrons occupy it, so a bond contributes \(\varepsilon_h+\varepsilon_H-w\). The derivative of this energy with respect to \(\varepsilon_h\) is the number of electrons in the hybrid,

\[
q=1-\frac{\delta}{w}.
\]

The derivative with respect to \(\beta\) is \(-4\beta/w=-2P\), where \(P=2\beta/w\) is the bond order. The lone-pair level is \((1-3S)\varepsilon_s+3S\varepsilon_p=\varepsilon_s+3S\Delta\). Two lone-pair electrons and three bonds give

\[
E(S)=2(\varepsilon_s+3S\Delta)+3(\varepsilon_h+\varepsilon_H-w).
\]

The localized orbitals form a legitimate determinant, but not the best one. For example, two hybrids are coupled by \(S\varepsilon_s+(1-S)\cos\theta\,\varepsilon_p=-S\Delta\), which the two-level treatment ignores. At each angle \(E(S)\) is thus an upper bound to the energy of the full seven-orbital Hamiltonian with the same parameters. A barrier is a difference of two such energies and has no corresponding bound.

**(c) Find the condition for equilibrium. When is the molecule pyramidal, and how does bond polarity act?**

Since \(d\varepsilon_h/dS=d\delta/dS=-\Delta\),

\[
\frac{dE}{dS}=6\Delta-3\Delta-\frac{3}{w}\left(-\delta\Delta+4\beta\frac{d\beta}{dS}\right)
=3\Delta\left(1+\frac{\delta}{w}\right)-6P\frac{d\beta}{dS}.
\]

Here \(1+\delta/w=2-q\), and \(2\,d\beta/dS=\beta_s/\sqrt S-\beta_p/\sqrt{1-S}\). An interior minimum \(S_*\) therefore satisfies

\[
\Delta(2-q)=P\left(\frac{\beta_s}{\sqrt S}-\frac{\beta_p}{\sqrt{1-S}}\right).
\]

The left side is the price of s weight. It leaves a lone pair that holds two electrons for a hybrid that holds \(q\), so \(2-q\) electrons per unit weight are raised in energy by \(\Delta\). The right side is the gain in bonding.

To see the effect of polarity, divide by \(2-q\) and use \((w+\delta)(w-\delta)=4\beta^2\):

\[
\Delta=r\left(\frac{\beta_s}{\sqrt S}-\frac{\beta_p}{\sqrt{1-S}}\right),
\qquad
r=\frac{P}{2-q}=\frac{2\beta}{w+\delta}=\frac{w-\delta}{2\beta}.
\]

At fixed \(\beta\), \(d(w-\delta)/d\delta=\delta/w-1<0\). Raising both central-atom levels relative to hydrogen thus lowers \(r\). At the old minimum the gain no longer pays the price, \(dE/dS\) becomes positive, and the minimum moves to smaller \(S\). A less electronegative central atom has a narrower angle, if the gap and couplings are unchanged.

For \(\beta_s>0\), \(dE/dS\to-\infty\) as \(S\to0\), so the energy first falls as s weight enters the bonds. The planar structure is unstable towards bending if \(dE/dS>0\) at \(S=\tfrac13\), that is, if

\[
\Delta>r_{\rm pl}\left(\sqrt3\,\beta_s-\sqrt{\tfrac32}\,\beta_p\right),
\]

where "pl" denotes the planar value.

**(d) Show that the angle approaches \(90^\circ\) in two different limits.**

First let \(\beta_s\) become small at fixed \(\Delta\). Then \(S\) is small, \(\sqrt{1-S}\to1\), and \(q,P\) may be replaced by their values \(q_0,P_0\) at \(S=0\). Multiplying the equilibrium condition by \(\sqrt S\) gives \([\Delta(2-q_0)+P_0\beta_p]\sqrt S\simeq P_0\beta_s\), or

\[
S_*\simeq\left[\frac{P_0\beta_s}{\Delta(2-q_0)+P_0\beta_p}\right]^2 .
\]

Second, let \(\Delta\) become large by lowering \(\varepsilon_s\) at fixed \(\varepsilon_p\) and fixed couplings. The term \(P_0\beta_p\) is then negligible at leading order, and

\[
S_*\simeq\left[\frac{P_0\beta_s}{\Delta(2-q_0)}\right]^2 .
\]

This is consistent: \(S_*\) falls as \(\Delta^{-2}\), so the shift \(S_*\Delta\) of the hybrid level vanishes and \(q,P\) do approach \(q_0,P_0\).

In both limits \(\cos\theta\simeq-S_*\), so \(\theta-\pi/2\simeq S_*\) in radians. A right angle can therefore result from a deep s level or from an s orbital that couples poorly to hydrogen. The trend in the angle alone does not say which is at work.

**(e) Define the inversion barrier and find how it responds to each parameter.**

The barrier is \(B=E(\tfrac13)-E(S_*)\). When a parameter changes, \(S_*\) shifts, but this has no first-order effect because \(dE/dS=0\) there. The planar value of \(S\) is fixed by symmetry. It is enough to differentiate \(E\) at fixed \(S\) and subtract.

The derivative with respect to \(\varepsilon_s\) is the number of s electrons, \(n_s=2(1-3S)+3Sq\). In the planar structure this equals \(q_{\rm pl}\). Hence

\[
\frac{\partial B}{\partial\varepsilon_s}=q_{\rm pl}-n_s(S_*),\qquad
\frac{\partial B}{\partial\beta_s}=-6\left(\frac{P_{\rm pl}}{\sqrt3}-P_*\sqrt{S_*}\right),
\]

\[
\frac{\partial B}{\partial\beta_p}=-6\left(P_{\rm pl}\sqrt{\tfrac23}-P_*\sqrt{1-S_*}\right).
\]

If both central levels rise together, \(E\) changes at the rate \(2+3q\) at fixed \(S\), and \(B\) changes at the rate \(3(q_{\rm pl}-q_*)\).

A deeper s level raises the barrier when the pyramid holds more s electrons than the planar molecule. This growth slows for a very deep level: then \(\delta_{\rm pl}\to-\infty\) and \(q_{\rm pl}\to2\), while \(n_s(S_*)\to2\), so the rate tends to zero.

**(f) Obtain parameters for the five hydrides, work out PH\(_3\), and compare the model with molecular calculations.**

The reference is Hartree–Fock theory in the def2-SVP basis, with scalar-relativistic effective core potentials for Sb and Bi. It omits electron correlation and spin–orbit coupling. The basis is small: in def2-TZVP the NH\(_3\) angle becomes \(108.2^\circ\) instead of \(106.9^\circ\) and its barrier 20 instead of 25 kJ/mol, while at nearly the same structures the barriers of PH\(_3\) and BiH\(_3\) fall by about 7 and 3 kJ/mol. Pyramidal and planar structures were each optimized by quadratic fits to computed energies.

The model levels come from restricted open-shell Hartree–Fock calculations on the free atoms with three parallel p electrons. The s level is averaged over the two spins; the p level is that of the occupied spin. In this basis \(\varepsilon_H=-0.4993\,E_h\).

Each coupling is taken as \(K\) times the overlap of the free-atom orbital with hydrogen 1s at the Hartree–Fock pyramidal bond length. The one constant \(K\) is fixed by the angle of NH\(_3\), \(106.9^\circ\). Its cosine is \(-0.291\), so \(S=0.291/1.291=0.225\), and solving the equilibrium condition numerically for \(K\) gives \(0.4044\,E_h\). The parameters, in \(E_h\), are:

| X | \(\varepsilon_p\) | \(\Delta\) | \(\beta_s\) | \(\beta_p\) |
|---|---|---|---|---|
| N | −0.569 | 0.357 | 0.227 | 0.182 |
| P | −0.388 | 0.300 | 0.188 | 0.218 |
| As | −0.368 | 0.314 | 0.175 | 0.219 |
| Sb | −0.332 | 0.286 | 0.157 | 0.216 |
| Bi | −0.316 | 0.361 | 0.142 | 0.213 |

For PH\(_3\), numerical minimization gives \(S_*=0.1055\), \(q_*=0.853\) and \(P_*=0.989\). The two sides of the equilibrium condition are

\[
0.300\times1.147=0.344,\qquad
0.989\left(\frac{0.1877}{0.3248}-\frac{0.2178}{0.9458}\right)=0.344 .
\]

Coulson's theorem gives \(\cos\theta=-0.1055/0.8945=-0.118\), or \(\theta=96.8^\circ\).

On flattening, the lone pair loses all its s weight, and the energy of its two electrons rises by \(6\Delta(\tfrac13-S_*)=6\times0.300\times0.228=0.410\,E_h\). The total model energy rises from \(-5.5640\) to \(-5.4573\,E_h\), so \(B=0.107\,E_h\), or 280 kJ/mol. The three bonds thus recover \(0.410-0.107=0.303\,E_h\). The barrier is the smaller remainder of two large, opposing terms, and is therefore sensitive to errors in either.

The responses follow from \(q_{\rm pl}=0.981\) and \(P_{\rm pl}=1.000\). The pyramid has \(n_s=2(0.6835)+0.3165\times0.853=1.637\), so \(\partial B/\partial\varepsilon_s=0.981-1.637=-0.656\). Likewise \(\partial B/\partial\beta_s=-1.54\), \(\partial B/\partial\beta_p=0.72\), and the rate for a common rise of the central levels is \(3(0.981-0.853)=0.38\). For PH\(_3\), a deeper s level, a weaker s coupling and a less electronegative centre all raise the barrier.

The same calculation for all five gives the following angles in degrees and barriers in kJ/mol; HF denotes Hartree–Fock.

| | \(S_*\) | \(\theta\) model | \(\theta\) HF | \(B\) model | \(B\) HF |
|---|---|---|---|---|---|
| NH\(_3\) | 0.225 | 106.9 | 106.9 | 38 | 25 |
| PH\(_3\) | 0.106 | 96.8 | 95.3 | 280 | 159 |
| AsH\(_3\) | 0.082 | 95.1 | 94.4 | 384 | 177 |
| SbH\(_3\) | 0.067 | 94.1 | 93.5 | 453 | 203 |
| BiH\(_3\) | 0.038 | 92.2 | 92.0 | 740 | 262 |

Apart from the fitted NH\(_3\) angle, the model angles lie within \(1.5^\circ\) of Hartree–Fock in this basis. Fitting \(K\) to \(108.2^\circ\) instead, with the same levels and overlaps, gives \(K=0.431\,E_h\), opens the other model angles by \(0.3\) to \(0.7^\circ\), and lowers the model barriers to 31, 258, 359, 428 and 709 kJ/mol. The barriers have the right order but are too high, by a factor of 1.6 for NH\(_3\) and 2.8 for BiH\(_3\). The model explains the direction of the barrier trend, not its size.

Diagonalizing the full seven-orbital Hamiltonian with the same parameters removes the restriction to localized bonds. With the p lone pair kept occupied in the planar structure, the barriers become 3, 176, 257, 339 and about 535 kJ/mol, and the angles run from \(114.9^\circ\) to \(90.5^\circ\). The condition matters only for BiH\(_3\). There the antibonding combination of the s orbital with the hydrogens lies \(0.011\,E_h\) below the p orbital in this Hamiltonian, and filling it instead would give 475 kJ/mol. In the planar Hartree–Fock molecule the highest occupied orbital is the p lone pair. Both trends survive, but the heavy-atom barriers remain too high and that of NH\(_3\) is now too low. Localization is therefore not the sole source of error. The model also leaves out explicit overlap, changes in electron repulsion and the shortening of the bonds on flattening, which in BiH\(_3\) amounts to about 0.17 bohr.

**(g) Which parameters drive the trend, and what is the role of the inert 6s pair in BiH\(_3\)?**

The s–p gap does not grow steadily down the group, and with the spin-averaged s level it is nearly the same in N and Bi. The near equality depends on that convention: the majority-spin levels give \(0.56\) and \(0.46\,E_h\), and in def2-TZVP the averaged gap of N is \(0.378\,E_h\). Two other changes separate these atoms. The p level rises from below the hydrogen level to well above it, and \(q_*\) falls from 1.27 to 0.66. The price of s weight, \(\Delta(2-q_*)\), then grows from \(0.357\times0.73=0.26\) to \(0.361\times1.34=0.48\,E_h\). At the same time \(\beta_s\) falls by more than a third, while \(\beta_p\) is larger in Bi than in N. The ratio of the root-mean-square radii of the p and s orbitals rises from \(1.571/1.482=1.06\) to \(3.199/2.399=1.33\), so the s orbital becomes compact relative to the p orbital.

To separate the causes, start from the nitrogen parameters and replace them in turn by those of bismuth:

- Raising both levels, with the gap kept, changes the angle from \(106.9^\circ\) to \(97.5^\circ\) and the barrier from 38 to 248 kJ/mol.
- Inserting the bismuth gap gives \(97.4^\circ\) and 255 kJ/mol.
- Inserting the bismuth couplings gives \(92.2^\circ\) and 740 kJ/mol.

The shares depend on the order of replacement. For phosphorus, in the same order, the barriers are 164, 95 and 280 kJ/mol: the smaller gap of P opposes the trend, and the other two changes outweigh it.

The lone-pair s weight \(1-3S_*\) rises from 0.32 in NH\(_3\) to 0.89 in BiH\(_3\). In this sense the 6s pair is nearly inert in the model. How much the depth of the 6s level matters can be examined in the Hartree–Fock molecule by adding to its Hamiltonian a small energy times the projector on the free-atom 6s orbital, with both structures held fixed. The barrier responds at the rate \(-0.113\), equal to the difference between the projected populations, 1.846 planar and 1.959 pyramidal. Lowering the level by \(0.01\,E_h\) thus raises the barrier by about \(0.0011\,E_h\), or 3 kJ/mol.

The sign agrees with the model, but with this projector the response is far weaker. For BiH\(_3\) the model parameters give \(q_{\rm pl}=0.88\) and \(n_s(S_*)=1.85\), hence a rate of \(-0.97\). About half of this discrepancy comes from localization: the full seven-orbital Hamiltonian, still without overlap, has s populations 1.34 planar and 1.84 pyramidal, a rate of \(-0.50\). Overlap, which the model omits, acts in the same direction. Let 6s mix equally with a normalized hydrogen combination \(g\) of overlap \(\sigma\). The bonding orbital is \((s+g)/\sqrt{2(1+\sigma)}\), and its two electrons have the projected s population

\[
2\,\frac{(1+\sigma)^2}{2(1+\sigma)}=1+\sigma ,
\]

instead of the value 1 for orthogonal orbitals. Overlap thus raises the projected population of the planar molecule. Since each population is at most 2 and the planar one is already 1.846, the difference cannot exceed 0.154 in favour of the pyramid. The small rate therefore belongs to the non-orthogonal projector, which also acts on the hydrogen orbitals. If the 6s orbital is first symmetrically (Löwdin) orthogonalized to the 6p and hydrogen 1s orbitals, as the model assumes, the Hartree–Fock populations are 1.345 planar and 1.694 pyramidal, a rate of \(-0.35\).

The calculation supports the statement that a deeper 6s level raises the barrier, by 3 to 9 kJ/mol per \(0.01\,E_h\) depending on how the 6s orbital is defined in the molecule. A first-order rate does not show what share of the barrier this depth explains. The share due to relativity is not determined here, since that would need a matching non-relativistic calculation.
